# Conduction mass and exchange mixing in the Kane two-band model: a numerical check

```python
"""Conduction mass in a Kane two-band model with a gap linear in exchange mixing.

Result under test: m/m0 = E/(E + E_P), E = E0 + S*a, at fixed coupling P.
E   : signed gap, s level minus p level (eV);  a : exchange fraction
E0,S: gap at a = 0 and its slope (eV);  C = hbar^2/(2 m0) (eV A^2)
P   : Kane coupling (eV A);  E_P = P^2/C (eV)
Masses are obtained from diagonalization and compared with the formula.
A scissors shift and a one-dimensional crystal test the role of P.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

C = const.hbar**2 / (2 * const.m_e) / const.e * 1e20
EP = 20.0
P = np.sqrt(EP * C)


def kane_matrix(k, gap):
    return np.array([[gap + C * k**2, 1j * P * k],
                     [-1j * P * k, C * k**2]])


def curvature_mass(energy, step):
    """Mass ratio m/m0 from the second difference of a band energy."""
    second = (energy(step) - 2 * energy(0.0) + energy(-step)) / step**2
    return 2 * C / second


def numeric_mass(gap, band):
    step = 1e-3 * abs(gap) / P
    return curvature_mass(
        lambda k: np.linalg.eigvalsh(kane_matrix(k, gap))[band], step)


def formula_mass(gap):
    return gap / (gap + EP)


print(f"hbar^2/(2 m0) = {C:.4f} eV A^2")
print(f"E_P = {EP:.1f} eV, P = {P:.4f} eV A")

# Arbitrary direction: two p orbitals decouple, the rest is the 2x2 problem.
direction = np.array([1.0, 2.0, 2.0]) / 3
k_test, gap_test = 0.05, 1.5
four = np.eye(4, dtype=complex) * C * k_test**2
four[0, 0] += gap_test
four[0, 1:] = 1j * P * k_test * direction
four[1:, 0] = np.conj(four[0, 1:])
levels = np.linalg.eigvalsh(four)
pair = np.linalg.eigvalsh(kane_matrix(k_test, gap_test))
assert np.allclose(levels[[0, 3]], pair, atol=1e-11)
assert np.allclose(levels[1:3], C * k_test**2, atol=1e-11)

# Masses as functions of the exchange fraction.
models = {"GaAs-like": (0.5, 4.0), "InAs-like": (-0.2, 2.4)}
for name, (e0, slope) in models.items():
    print(f"{name} model: E0 = {e0:.2f} eV, S = {slope:.2f} eV")
    for a in (0.0, 0.125, 0.25):
        gap = e0 + slope * a
        s_band = 1 if gap > 0 else 0
        mass = numeric_mass(gap, s_band)
        assert abs(mass / formula_mass(gap) - 1) < 1e-4
        print(f"  a = {a:.3f}: gap = {gap:.3f} eV, s-like m/m0 = {mass:.5f}")

e0, slope = models["GaAs-like"]
gap_hyb = e0 + 0.25 * slope
m_gga, m_hyb = numeric_mass(e0, 1), numeric_mass(gap_hyb, 1)
correction = (gap_hyb + EP) / (e0 + EP)
assert abs(m_gga / m_hyb - e0 / gap_hyb * correction) < 1e-4
print(f"GaAs-like, a=0 over a=0.25: gap ratio = {e0 / gap_hyb:.4f}")
print(f"  second factor = {correction:.4f}, mass ratio = {m_gga / m_hyb:.4f}")

# Sensitivity to the mixing and the fraction that gives a wanted mass.
da = 1e-3
rate = (numeric_mass(gap_hyb + slope * da, 1)
        - numeric_mass(gap_hyb - slope * da, 1)) / (2 * da)
rate_formula = slope * EP / (gap_hyb + EP)**2
assert abs(rate / rate_formula - 1) < 1e-3
print(f"GaAs-like d(m/m0)/da at a=0.25 = {rate:.4f}")
wanted = 0.07
a_found = brentq(lambda a: numeric_mass(e0 + slope * a, 1) - wanted, 0, 1)
gap_wanted = EP * wanted / (1 - wanted)
assert abs(a_found - (gap_wanted - e0) / slope) < 1e-4
print(f"GaAs-like wanted m/m0 = {wanted:.3f}: gap = {gap_wanted:.4f} eV,"
      f" a = {a_found:.4f}")

# Range of the parabola.
for a in (0.0, 0.25):
    gap = e0 + slope * a
    k0 = gap / (2 * P)
    upper = np.linalg.eigvalsh(kane_matrix(k0, gap))[1]
    closed = gap / 2 + C * k0**2 + np.sqrt(gap**2 / 4 + P**2 * k0**2)
    assert abs(upper - closed) < 1e-11
    parabola = C * k0**2 / numeric_mass(gap, 1)
    print(f"GaAs-like a = {a:.2f}: k0 = E/(2P) = {k0:.5f} 1/A,"
          f" band/parabola rise = {(upper - gap) / parabola:.4f}")

# Gap closing and inversion.
e0_inv, slope_inv = models["InAs-like"]
a_close = brentq(lambda a: np.linalg.eigvalsh(
    kane_matrix(0.0, e0_inv + slope_inv * a)).sum(), 0, 0.25)
assert abs(a_close + e0_inv / slope_inv) < 1e-10
for k in (1e-4, 1e-2):
    linear = np.linalg.eigvalsh(kane_matrix(k, 0.0)) - C * k**2
    assert np.allclose(linear, [-P * k, P * k], rtol=1e-9, atol=1e-13)
p_mass = numeric_mass(e0_inv, 1)
assert abs(p_mass / (abs(e0_inv) / (abs(e0_inv) + EP)) - 1) < 1e-4
assert numeric_mass(e0_inv, 0) < 0
_, upper_state = np.linalg.eigh(kane_matrix(1e-5, e0_inv))
assert abs(upper_state[1, 1])**2 > 0.999
print(f"InAs-like gap closes at a = {a_close:.5f}")
print(f"InAs-like a = 0: upper p-like band m/m0 = {p_mass:.5f}")

# Scissors shift of the k-dependent conduction eigenstate, fixed basis.
shift = gap_hyb - e0
k = 1e-3 * e0 / P
_, states = np.linalg.eigh(kane_matrix(k, e0))
conduction = states[:, 1]
shifted = kane_matrix(k, e0) + shift * np.outer(conduction, conduction.conj())
p_new = abs(shifted[0, 1]) / k
diagonal = (shifted[0, 0].real - gap_hyb) / k**2
assert abs(p_new / (P * gap_hyb / e0) - 1) < 1e-4
assert abs(diagonal / (C - shift * P**2 / e0**2) - 1) < 1e-4
m_scissors = C / (diagonal + p_new**2 / gap_hyb)
assert abs(m_scissors / m_gga - 1) < 1e-3
print(f"Scissors shift = {shift:.2f} eV: P'/P = {p_new / P:.4f}")
print(f"  m/m0 with scissors = {m_scissors:.5f}, with fixed P = {m_hyb:.5f}")

# One-dimensional crystal, potential 2*V1*cos(G x), upper zone-edge band.
period = 5.0
G = 2 * np.pi / period
waves = (np.arange(-7, 7) + 0.5) * G


def crystal_matrix(q, v1):
    size = len(waves)
    return (np.diag(C * (waves + q)**2)
            + v1 * (np.eye(size, k=1) + np.eye(size, k=-1)))


print(f"Crystal: period = {period:.1f} A, V1 = 0.05 eV + a * 0.40 eV")
crystal_gaps, crystal_eps, crystal_masses = [], [], []
for a in (0.0, 0.125, 0.25):
    v1 = 0.05 + 0.40 * a
    energies, vectors = np.linalg.eigh(crystal_matrix(0.0, v1))
    gap = energies[1] - energies[0]
    element = vectors[:, 0] @ (waves * vectors[:, 1])
    ep = 4 * C * element**2
    step = 1e-3 * gap / np.sqrt(ep * C)
    mass = curvature_mass(
        lambda q: np.linalg.eigvalsh(crystal_matrix(q, v1))[1], step)
    assert abs(mass * (1 + ep / gap) - 1) < 2e-3
    crystal_gaps.append(gap)
    crystal_eps.append(ep)
    crystal_masses.append(mass)
    print(f"  a = {a:.3f}: gap = {gap:.4f} eV, E_P = {ep:.4f} eV,"
          f" m/m0 = {mass:.5f}")
bend = crystal_gaps[0] - 2 * crystal_gaps[1] + crystal_gaps[2]
assert abs(bend) < 1e-3
assert max(crystal_eps) / min(crystal_eps) - 1 < 0.01
assert crystal_masses[0] < crystal_masses[1] < crystal_masses[2]

print("tests ok")
```

It prints:

```
hbar^2/(2 m0) = 3.8100 eV A^2
E_P = 20.0 eV, P = 8.7292 eV A
GaAs-like model: E0 = 0.50 eV, S = 4.00 eV
  a = 0.000: gap = 0.500 eV, s-like m/m0 = 0.02439
  a = 0.125: gap = 1.000 eV, s-like m/m0 = 0.04762
  a = 0.250: gap = 1.500 eV, s-like m/m0 = 0.06977
InAs-like model: E0 = -0.20 eV, S = 2.40 eV
  a = 0.000: gap = -0.200 eV, s-like m/m0 = -0.01010
  a = 0.125: gap = 0.100 eV, s-like m/m0 = 0.00498
  a = 0.250: gap = 0.400 eV, s-like m/m0 = 0.01961
GaAs-like, a=0 over a=0.25: gap ratio = 0.3333
  second factor = 1.0488, mass ratio = 0.3496
GaAs-like d(m/m0)/da at a=0.25 = 0.1731
GaAs-like wanted m/m0 = 0.070: gap = 1.5054 eV, a = 0.2513
GaAs-like a = 0.00: k0 = E/(2P) = 0.02864 1/A, band/parabola rise = 0.8326
GaAs-like a = 0.25: k0 = E/(2P) = 0.08592 1/A, band/parabola rise = 0.8404
InAs-like gap closes at a = 0.08333
InAs-like a = 0: upper p-like band m/m0 = 0.00990
Scissors shift = 1.00 eV: P'/P = 3.0000
  m/m0 with scissors = 0.02439, with fixed P = 0.06977
Crystal: period = 5.0 A, V1 = 0.05 eV + a * 0.40 eV
  a = 0.000: gap = 0.1000 eV, E_P = 6.0169 eV, m/m0 = 0.01635
  a = 0.125: gap = 0.2000 eV, E_P = 6.0181 eV, m/m0 = 0.03216
  a = 0.250: gap = 0.3000 eV, E_P = 6.0202 eV, m/m0 = 0.04746
tests ok
```
